# Radiative damping of a precessing magnetic film on a matched waveguide: verification in Python

```python
"""Radiative damping of a precessing magnetic film on a matched waveguide.

Result under test (SI units):
  alpha_rad = kappa^2 gamma mu0 Bs t L / (2 Z0 w) * Bz / (By + Bz)
Bs = mu0*Ms, t = film thickness, L = film length, w = width of film and strip,
Z0 = line impedance, kappa = w*<h_y>/I (field per line current),
By, Bz = mu0 * stiffness fields of the line-coupled and the other component.
Axes: x along the line, y across it, z normal to the film.
For perpendicular magnetization By = Bz and the last factor is 1/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk

mu0, pi = const.mu_0, np.pi
g_factor = 2.1
gamma = g_factor * const.physical_constants["Bohr magneton"][0] / const.hbar
Bs, thick, length, width = 1.0, 50e-9, 2e-3, 100e-6
gap, Z0, freq, alpha_int = 1e-6, 50.0, 10e9, 0.006
sigma, eps_eff, slot = 4e6, 5.0, 50e-6
omega = 2 * pi * freq


def kappa_strip(d, w):
    return (np.arctan(w / d) - d / (2 * w) * np.log(1 + (w / d)**2)) / pi


kappa = kappa_strip(gap, width)


def stiffness(geometry, bias):
    if geometry == "perpendicular":
        return bias - Bs, bias - Bs
    return bias, bias + Bs


def resonance_bias(geometry, f):
    b = 2 * pi * f / gamma
    if geometry == "perpendicular":
        return Bs + b
    return -Bs / 2 + np.sqrt(Bs**2 / 4 + b**2)


def alpha_rad(geometry, f):
    By, Bz = stiffness(geometry, resonance_bias(geometry, f))
    strength = kappa**2 * gamma * mu0 * Bs * thick * length / (2 * Z0 * width)
    return strength * Bz / (By + Bz)


# --- Field of the strip and flux of the film, each by direct quadrature ---
nodes, weights = np.polynomial.legendre.leggauss(120)
nodes, weights = (nodes + 1) / 2, weights / 2
d_test = 0.3                      # height in units of the strip width
distance = nodes[:, None] - nodes[None, :]
kernel = d_test / (2 * pi * (distance**2 + d_test**2))
kappa_field = weights @ kernel @ weights
# Flux below the strip from magnetic line charges at the two film edges;
# the depth integral runs to infinity through depth = d_test / q.
flux = 0.0
for s, ws in zip(nodes, weights):
    depth = d_test / nodes
    b_y = (s / (s**2 + depth**2) + (1 - s) / ((1 - s)**2 + depth**2)) / (2 * pi)
    flux += ws * np.sum(weights * b_y * d_test / nodes**2)
assert abs(kappa_field / kappa_strip(d_test, 1.0) - 1) < 1e-8
assert abs(flux / kappa_strip(d_test, 1.0) - 1) < 1e-8
assert abs(kappa_strip(1e-7, 1.0) - 0.5) < 1e-5


# --- Nonlinear precession coupled to the circuit current ---
def energy_decay(geometry, f, coupled, gilbert):
    """Energy decay rate, and resistor heat divided by lost magnetic energy."""
    bias = resonance_bias(geometry, f)
    tilt = 0.02
    if geometry == "perpendicular":
        axis = np.array([0.0, 0.0, 1.0])
        start = [np.sin(tilt), 0.0, np.cos(tilt), 0.0]
    else:
        axis = np.array([1.0, 0.0, 0.0])
        start = [np.cos(tilt), np.sin(tilt), 0.0, 0.0]
    energy_unit = Bs**2 / mu0 * thick * length * width

    def motion(_, state):
        u = state[:3]
        field = bias * axis - np.array([0.0, 0.0, Bs * u[2]])
        torque = np.cross(u, field)
        # The reaction field is along y, so it does not alter du_y/dt.
        rate_y = -gamma * (torque[1] + gilbert * np.cross(u, torque)[1])
        current = -coupled * kappa * thick * length * Bs * rate_y / (2 * Z0)
        reaction = np.array([0.0, mu0 * kappa * current / width, 0.0])
        rate = -gamma * (torque + np.cross(u, reaction)
                         + gilbert * np.cross(u, torque))
        return np.append(rate, 2 * Z0 * current**2 / energy_unit)

    def energy(u):
        return -bias * (u @ axis) / Bs + u[2]**2 / 2

    duration = 40 / f
    run = solve_ivp(motion, (0, duration), start, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert run.success
    first = energy(run.y[:3, 0]) - energy(axis)
    last = energy(run.y[:3, -1]) - energy(axis)
    return np.log(first / last) / duration, run.y[3, -1] / (first - last)


decay_ratios, heat_ratios = [], []
for geometry, f in (("perpendicular", freq), ("perpendicular", freq / 2),
                    ("in-plane", freq)):
    rate, heat = energy_decay(geometry, f, 1.0, 0.0)
    stiff_sum = sum(stiffness(geometry, resonance_bias(geometry, f)))
    decay_ratios.append(rate / (alpha_rad(geometry, f) * gamma * stiff_sum))
    heat_ratios.append(heat)
    assert abs(decay_ratios[-1] - 1) < 0.01
    assert abs(heat - 1) < 1e-3
rate, _ = energy_decay("in-plane", freq, 0.0, 1e-3)
assert abs(rate / (1e-3 * gamma * stiff_sum) - 1) < 0.01


# --- Power from a distributed emf in a discretized matched line ---
wave_k = omega * np.sqrt(eps_eff) / const.c


def power_factor(span, travelling):
    """Radiated power relative to |V|^2/(4 Z0), V = emf summed without phase."""
    cells = 500
    dx = span / cells
    x_mid = (np.arange(cells) + 0.5) * dx
    emf = np.exp(-1j * wave_k * x_mid * travelling) / cells
    series = 1j * wave_k * Z0 * dx
    shunt = 1j * wave_k / Z0 * dx
    matrix = np.zeros((cells + 1, cells + 1), complex)
    source = np.zeros(cells + 1, complex)
    for n in range(cells):
        matrix[n, n] += 1 / series + shunt / 2
        matrix[n + 1, n + 1] += 1 / series + shunt / 2
        matrix[n, n + 1] -= 1 / series
        matrix[n + 1, n] -= 1 / series
        source[n] -= emf[n] / series
        source[n + 1] += emf[n] / series
    matrix[0, 0] += 1 / Z0
    matrix[-1, -1] += 1 / Z0
    volts = np.linalg.solve(matrix, source)
    return (abs(volts[0])**2 + abs(volts[-1])**2) / (2 * Z0) * 4 * Z0


def uniform_factor(span):
    return np.sinc(wave_k * span / 2 / pi)**2


def travelling_factor(span):
    return (1 + np.sinc(wave_k * span / pi)**2) / 2


for span in (1e-5, length, 3 * length):
    assert abs(power_factor(span, 0) - uniform_factor(span)) < 1e-3
    assert abs(power_factor(span, 1) - travelling_factor(span)) < 1e-3


# --- Linewidth and peak height of 1 - S21 from the full susceptibility ---
# Uniform precession in a film short against the guided wavelength; broadening
# by nonuniform modes across the strip width is not included.
b_omega = omega / gamma


def resonance_line(geometry, coupling):
    def signal(bias):
        By, Bz = stiffness(geometry, bias)
        loss = 1j * alpha_int * b_omega
        inverse_chi = np.array([[By + loss, 1j * b_omega],
                                [-1j * b_omega, Bz + loss]]) / Bs
        chi_yy = np.linalg.inv(inverse_chi)[0, 0]
        Z = 1j * omega * mu0 * chi_yy * kappa**2 * thick * length / width
        Z *= coupling
        return abs(Z / (2 * Z0 + Z))**2 / coupling**2

    centre = resonance_bias(geometry, freq)
    reach = 5 * alpha_int * b_omega
    top = minimize_scalar(lambda b: -signal(b), method="bounded",
                          bounds=(centre - reach, centre + reach),
                          options={"xatol": 1e-10}).x
    half = signal(top) / 2
    low = brentq(lambda b: signal(b) - half, top - reach, top, xtol=1e-14)
    high = brentq(lambda b: signal(b) - half, top, top + reach, xtol=1e-14)
    return high - low, np.sqrt(signal(top)) * coupling


lines = {}
for geometry in ("perpendicular", "in-plane"):
    full, peak = resonance_line(geometry, 1.0)
    bare, _ = resonance_line(geometry, 1e-6)
    a = alpha_rad(geometry, freq)
    assert abs(bare / (2 * alpha_int * b_omega) - 1) < 0.01
    assert abs((full - bare) / (2 * a * b_omega) - 1) < 0.02
    assert abs(peak / (a / (a + alpha_int)) - 1) < 0.01
    lines[geometry] = (full, bare, peak)


# --- Sizes of some neglected effects ---
# Not computed here: the precession emf also drives a current along the film,
# which closes through the gap capacitance. For the 2 mm film with an air gap
# its loss is about 45 percent of the radiated power.
def kappa_coplanar(d):
    """Thin coplanar line with wide grounds: analytic field, averaged."""
    a, b = width / 2, width / 2 + slot
    r, q = b / a, d / a

    def field(y):
        zeta = y + 1j * q
        return (1 / (np.sqrt(1 - zeta**2) * np.sqrt(r**2 - zeta**2))).real

    # y = sin(angle) removes the edge singularity of the integrand.
    total = quad(lambda v: field(np.sin(v)) * np.cos(v), 0, pi / 2,
                 limit=400)[0]
    return 0.5 * total / (ellipk(1 / r**2) / r)


assert abs(kappa_coplanar(1e-6 * width) - 0.5) < 2e-3
kappa_cpw = kappa_coplanar(gap)

alpha_eddy = gamma * mu0 * Bs * sigma * thick**2 / 12
# Mean reaction field from the diffusion equation, zero field at both faces.
half_phase = np.sqrt(1j * omega * mu0 * sigma) * thick / 2
mean_h = np.tanh(half_phase) / half_phase - 1
alpha_eddy_diffusion = -mean_h.imag * gamma * Bs / omega
assert abs(alpha_eddy_diffusion / alpha_eddy - 1) < 1e-3


def edge_shift(s):
    """Rise of the internal normal field at distance s from a film edge."""
    return Bs * (1 - (np.arctan(2 * s / thick)
                      + np.arctan(2 * (width - s) / thick)) / pi)


s_test = 4e-6
ratio = 2 * s_test / thick
far = 2 * (width - s_test) / thick
sheet = sum(quad(lambda v: np.exp(v) / (1 + np.exp(2 * v)), -30,
                 np.log(end), limit=200)[0] for end in (ratio, far)) / pi
assert abs((1 - sheet) * Bs / edge_shift(s_test) - 1) < 1e-4

a_perp = alpha_rad("perpendicular", freq)
a_plane = alpha_rad("in-plane", freq)
half_line = (alpha_int + a_perp) * b_omega
edge = brentq(lambda s: edge_shift(s) - edge_shift(width / 2) - half_line,
              thick, width / 2)
shunt_ratio = omega * mu0 * sigma * thick * gap

# --- Worked example: perpendicular film, cone angle of one degree ---
cone = np.radians(1.0)
emf_amp = omega * kappa * thick * length * Bs * cone
power = emf_amp**2 / (4 * Z0)
stored = b_omega * Bs * cone**2 / (2 * mu0) * thick * length * width
assert abs(power / stored / (2 * a_perp * omega) - 1) < 1e-10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("saturation induction mu0*Ms", Bs, "T")
show("g factor", g_factor)
show("gamma", gamma, "rad/(s T)")
show("film thickness", thick * 1e9, "nm")
show("film length", length * 1e3, "mm")
show("film and strip width", width * 1e6, "um")
show("film height above strip", gap * 1e6, "um")
show("line impedance", Z0, "ohm")
show("frequency", freq / 1e9, "GHz")
show("intrinsic damping", alpha_int)
show("field factor kappa, uniform current", kappa)
show("omega/gamma", b_omega * 1e3, "mT")
show("bias, perpendicular", resonance_bias("perpendicular", freq), "T")
show("bias, in-plane", resonance_bias("in-plane", freq), "T")
show("cone angle", np.degrees(cone), "deg")
show("emf amplitude", emf_amp * 1e3, "mV")
show("mean radiated power", power * 1e6, "uW")
show("stored energy", stored * 1e12, "pJ")
show("energy decay time, radiation only", stored / power * 1e9, "ns")
show("alpha_rad, perpendicular", a_perp)
show("alpha_rad, perpendicular, kappa = 1/2", a_perp * 0.25 / kappa**2)
show("alpha_rad, in-plane", a_plane)
show("alpha_rad/alpha_int, perpendicular", a_perp / alpha_int)
for name, (full, bare, peak) in lines.items():
    show(f"full linewidth, {name}", full * 1e3, "mT")
    show(f"linewidth without radiation, {name}", bare * 1e3, "mT")
    show(f"radiative part of linewidth, {name}", (full - bare) * 1e3, "mT")
    show(f"peak |1-S21|, {name}", peak)
for name, d_ratio, h_ratio in zip(
        ("perp 10 GHz", "perp 5 GHz", "in-plane 10 GHz"),
        decay_ratios, heat_ratios):
    print(f"simulated/derived decay rate, {name}: {d_ratio:.5f}")
    print(f"resistor heat/lost energy, {name}: {h_ratio:.6f}")
show("effective permittivity of line", eps_eff)
show("guided wavelength", 2 * pi / wave_k * 1e3, "mm")
show("power factor, uniform phase", uniform_factor(length))
show("power factor, travelling phase", travelling_factor(length))
show("slot width of coplanar line", slot * 1e6, "um")
show("kappa, coplanar current distribution", kappa_cpw)
show("alpha_rad, perp, coplanar kappa", a_perp * (kappa_cpw / kappa)**2)
show("film conductivity", sigma / 1e6, "MS/m")
show("eddy-current damping, perpendicular", alpha_eddy)
show("film/strip current ratio, induced by strip current only", shunt_ratio, "", 2)
show("detuned edge zone, each side", edge * 1e6, "um", 3)
show("detuned fraction of width", 2 * edge / width, "", 3)
print("checks complete")
```

Running it gives:

```
saturation induction mu0*Ms: 1 T
g factor: 2.1
gamma: 1.847e+11 rad/(s T)
film thickness: 50 nm
film length: 2 mm
film and strip width: 100 um
film height above strip: 1 um
line impedance: 50 ohm
frequency: 10 GHz
intrinsic damping: 0.006
field factor kappa, uniform current: 0.4822
omega/gamma: 340.2 mT
bias, perpendicular: 1.34 T
bias, in-plane: 0.1048 T
cone angle: 1 deg
emf amplitude: 52.87 mV
mean radiated power: 13.98 uW
stored energy: 0.4124 pJ
energy decay time, radiation only: 29.5 ns
alpha_rad, perpendicular: 0.0002698
alpha_rad, perpendicular, kappa = 1/2: 0.0002901
alpha_rad, in-plane: 0.0004928
alpha_rad/alpha_int, perpendicular: 0.04496
full linewidth, perpendicular: 4.266 mT
linewidth without radiation, perpendicular: 4.083 mT
radiative part of linewidth, perpendicular: 0.1836 mT
peak |1-S21|, perpendicular: 0.04303
full linewidth, in-plane: 4.418 mT
linewidth without radiation, in-plane: 4.083 mT
radiative part of linewidth, in-plane: 0.3353 mT
peak |1-S21|, in-plane: 0.0759
simulated/derived decay rate, perp 10 GHz: 1.00127
resistor heat/lost energy, perp 10 GHz: 1.000000
simulated/derived decay rate, perp 5 GHz: 1.00260
resistor heat/lost energy, perp 5 GHz: 1.000000
simulated/derived decay rate, in-plane 10 GHz: 0.99992
resistor heat/lost energy, in-plane 10 GHz: 1.000000
effective permittivity of line: 5
guided wavelength: 13.41 mm
power factor, uniform phase: 0.9289
power factor, travelling phase: 0.8697
slot width of coplanar line: 50 um
kappa, coplanar current distribution: 0.4515
alpha_rad, perp, coplanar kappa: 0.0002366
film conductivity: 4 MS/m
eddy-current damping, perpendicular: 0.0001934
film/strip current ratio, induced by strip current only: 0.016
detuned edge zone, each side: 3.36 um
detuned fraction of width: 0.0672
checks complete
```
